# Why a Round Polar Skyrmion Drifts Along the Applied Force: a program that tests the result

```python
"""
Result under test: a static axisymmetric polar skyrmion p0 that obeys
    Gamma dp/dt = -dF/dp     (Gamma a positive scalar)
drifts, to first order in a weak force, with V = force/(Gamma*D), parallel to
the force, although its skyrmion number is not zero.
    D_ij = integral of d_i p0 . d_j p0   (friction tensor, D times unity here)
    N    = integral of p0 . (d_x p0 x d_y p0)   (gyroscopic integral)
An added term g p x dp/dt, as in magnets, deflects it, by -atan(g N/(Gamma D)).
Reduced free-energy density (p = P/P0, lengths in units of ell, Gamma = 1):
    A/4 (p^2-1)^2 + K/2 (px^2+py^2) + 1/2 |grad p|^2 + C p.curl p - E pz
A large A keeps |p| near 1, which protects the skyrmion against collapse.
Predictions come from integrals over the static texture; the measured drift
comes from integrating the full equation of motion for the field p(x,y,t).
"""
import numpy as np
from scipy import constants as const
from scipy.fft import rfft2, irfft2, fft2
from scipy.integrate import simpson
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq
from scipy.signal import resample

A, K, C = 30.0, 1.0, 0.55
n, box = 48, 16.0
h = box / n
x1 = (np.arange(n) - n // 2) * h
X, Y = np.meshgrid(x1, x1, indexing="ij")

# Wave numbers; the Nyquist mode is dropped from first derivatives only.
k_full = 2 * np.pi * np.fft.fftfreq(n, h)
k_half = 2 * np.pi * np.fft.rfftfreq(n, h)
k_odd, k_half_odd = k_full.copy(), k_half.copy()
k_odd[n // 2] = 0.0
k_half_odd[-1] = 0.0
ikx, iky = 1j * k_odd[:, None], 1j * k_half_odd[None, :]


def stiffness(kappa_x, kappa_y):
    return kappa_x * k_full[:, None]**2 + kappa_y * k_half[None, :]**2


def cross(a, b):
    return np.array([a[1] * b[2] - a[2] * b[1],
                     a[2] * b[0] - a[0] * b[2],
                     a[0] * b[1] - a[1] * b[0]])


def driving_field(p, applied, stiff):
    """Minus the functional derivative of the free energy."""
    q = rfft2(p)
    curl = np.array([iky * q[2], -ikx * q[2], ikx * q[1] - iky * q[0]])
    out = irfft2(-stiff * q - 2 * C * curl, s=(n, n))
    out -= A * ((p * p).sum(axis=0) - 1) * p
    out[:2] -= K * p[:2]
    out[2] += applied
    return out


def relax(p, applied, stiff):
    """Preconditioned descent with momentum to a static texture."""
    p = p.copy()
    move = np.zeros_like(p)
    for _ in range(8000):
        field = driving_field(p, applied, stiff)
        residual = np.abs(field).max()
        if residual < 1e-10:
            break
        move = 0.9 * move + irfft2(rfft2(field) / (stiff + 35.0), s=(n, n))
        p += move
    core, corner = p[2, n // 2, n // 2], p[2, 0, 0]
    assert residual < 1e-8, f"not static: residual {residual:.2e}"
    assert core < -0.5, f"collapsed: core pz {core:.3f}, corner pz {corner:.3f}"
    assert corner > 0.9, f"spread out: core pz {core:.3f}, corner pz {corner:.3f}"
    return p


def derivatives(p):
    q = rfft2(p)
    return irfft2(ikx * q, s=(n, n)), irfft2(iky * q, s=(n, n))


def friction_tensor(p):
    d = derivatives(p)
    return np.array([[h * h * np.sum(a * b) for b in d] for a in d])


def locate(p, reference):
    """Shift of the reference texture that best overlaps p (Newton search)."""
    overlap = (fft2(p) * np.conj(fft2(reference))).sum(axis=0)
    kx, ky = k_odd[:, None], k_odd[None, :]
    shift = np.zeros(2)
    for _ in range(8):
        w = overlap * np.exp(1j * (kx * shift[0] + ky * shift[1]))
        slope = -np.array([np.sum(kx * w.imag), np.sum(ky * w.imag)])
        xy = np.sum(kx * ky * w.real)
        bend = -np.array([[np.sum(kx**2 * w.real), xy],
                          [xy, np.sum(ky**2 * w.real)]])
        shift = shift - np.linalg.solve(bend, slope)
    return shift


# Weak field wave, oblique to the grid; its force is along its wave vector.
wave = 1e-3 * np.sin(2 * np.pi / box * (2 * X + Y))


def wave_force(p):
    return np.array([-h * h * np.sum(wave * d[2]) for d in derivatives(p)])


def measured_velocity(start, stiff, twist=None):
    """Integrate (1 + w x) dp/dt = driving field, with w = twist(p)."""
    dt, first, last = 0.006, 3000, 3500
    p = start.copy()
    for step in range(1, last + 1):
        rate = driving_field(p, wave, stiff)
        if twist is not None:
            w = twist(p)
            rate = ((rate + w * (w * rate).sum(axis=0) - cross(w, rate))
                    / (1 + (w * w).sum(axis=0)))
        p = p + dt * rate
        if step == first:
            early = locate(p, start)
    return (locate(p, start) - early) / (dt * (last - first))


def deflection(v, f):
    return np.degrees(np.angle(complex(*v) / complex(*f)))


def radial_profile(p):
    """Tangential and z components along +x, by Fourier interpolation."""
    fine = resample(p[:, :, n // 2], 8 * n, axis=1)
    return np.arange(4 * n + 1) * h / 8, np.concatenate(
        [fine[1:, 4 * n:], fine[1:, :1]], axis=1)


def radius(p):
    rho, prof = radial_profile(p)
    return brentq(CubicSpline(rho, prof[1]), 0.0, 6.0)


# Static axisymmetric skyrmion of Bloch type
rho_grid = np.hypot(X, Y) + 1e-9
theta = 2 * np.arctan2(np.sinh(1.8), np.sinh(rho_grid))
guess = np.array([-np.sin(theta) * Y / rho_grid,
                  np.sin(theta) * X / rho_grid, np.cos(theta)])
round_stiff = stiffness(1.0, 1.0)
p0 = relax(guess, 0.0, round_stiff)
length = np.sqrt((p0**2).sum(axis=0))
dx, dy = derivatives(p0)
D = friction_tensor(p0)
density = (p0 * cross(dx, dy)).sum(axis=0)
N = h * h * density.sum()
Q = h * h * np.sum(density / length**3) / (4 * np.pi)
boundary = h * h * cross(dx, dy)[2].sum()
S = h * h * np.sum(1 - p0[2])
assert abs(Q + 1) < 5e-3
assert abs(D[0, 1]) < 1e-4 * D[0, 0] and abs(D[0, 0] / D[1, 1] - 1) < 1e-4
assert abs(boundary) < 1e-6

# Friction from the radial profile, and force in a uniform field gradient
rho, prof = radial_profile(p0)
slopes = np.array([CubicSpline(rho, c)(rho, 1) for c in prof])
integrand = (slopes**2).sum(axis=0) * rho
integrand[1:] += prof[0, 1:]**2 / rho[1:]
D_radial = np.pi * simpson(integrand, x=rho)
assert abs(D_radial / D[0, 0] - 1) < 3e-3
gradient_force = -h * h * np.sum(X * dx[2])
assert abs(gradient_force / (-S) - 1) < 3e-3

# Scalar friction: drift along the force. A mirror symmetry of this model and
# force already requires zero deflection, so the speed is the real test here.
F = wave_force(p0)
v_relax = measured_velocity(p0, round_stiff)
v_pred = np.linalg.solve(D, F)
a_relax = deflection(v_relax, F)
assert abs(a_relax) < 0.05
assert np.linalg.norm(v_relax - v_pred) < 0.005 * np.linalg.norm(v_pred)

# Same texture and force, with the magnetic-type term g p x dp/dt
g = 1.0
v_gyro = measured_velocity(p0, round_stiff, lambda p: g * p)
v_gyro_pred = np.linalg.solve(D + g * N * np.array([[0, -1], [1, 0]]), F)
a_gyro, a_gyro_pred = deflection(v_gyro, F), -np.degrees(np.arctan(g * N / D[0, 0]))
assert abs(a_gyro - a_gyro_pred) < 0.3 and abs(a_gyro) > 10
assert np.linalg.norm(v_gyro - v_gyro_pred) < 0.01 * np.linalg.norm(v_gyro_pred)

# Constant antisymmetric friction b z x dp/dt: no deflection either
b = 1.0
axis_z = np.array([0.0, 0.0, b])[:, None, None] * np.ones((1, n, n))
v_const = measured_velocity(p0, round_stiff, lambda p: axis_z)
a_const = deflection(v_const, F)
assert abs(a_const) < 0.2
assert np.linalg.norm(v_const - v_pred) < 0.01 * np.linalg.norm(v_pred)

# Elliptic skyrmion, scalar friction: oblique drift from unequal D_xx, D_yy
kappa_x = 1.2
oval_stiff = stiffness(kappa_x, 1.0)
p_oval = relax(p0, 0.0, oval_stiff)
D_oval, F_oval = friction_tensor(p_oval), wave_force(p_oval)
v_oval = measured_velocity(p_oval, oval_stiff)
a_oval = deflection(v_oval, F_oval)
a_oval_pred = deflection(np.linalg.solve(D_oval, F_oval), F_oval)
assert abs(a_oval - a_oval_pred) < 0.1 and abs(a_oval) > 1.0

# Worked example, SI inside. Polarization, thickness and diameter are roughly
# those of PbTiO3/SrTiO3 superlattices. Gamma is an assumed value: lattice-mode
# linewidths suggest about 1e-5 to 5e-5 ohm m, so the speed may be low by a
# factor of tens.
P0, ell, film, T = 0.6, 2.5e-9, 5e-9, 300.0
kappa, Gamma = 2e-10, 1e-3            # J m^3/C^2, ohm m
grad_E, path = 1e13, 20e-9            # V/m^2, m
f0 = kappa * P0**2 / ell**2
field_unit = f0 / P0
eps_r = P0**2 / (const.epsilon_0 * 2 * A * f0)
force = grad_E * S * P0 * ell**2 * film
drag = Gamma * P0**2 * D[0, 0] * film
speed = force / drag
transit = path / speed
end_field = grad_E * path / 2
r0 = radius(p0)
r_start = radius(relax(p0, end_field / field_unit, round_stiff))
r_end = radius(relax(p0, -end_field / field_unit, round_stiff))

# Neglected effects, with rough inputs. The inertia time and the magnetic-field
# ratio scale as 1/Gamma, so the smaller Gamma suggested by linewidths makes both
# tens of times larger. The defect force rests on the model's weak anisotropy and
# probably understates pinning in a real film.
cell, born, mass_u, B, eps_b, breakdown = 0.4e-9, 6.0, 25.0, 10.0, 10.0, 1e8
wander = np.sqrt(2 * const.k * T / drag * transit)
pin_slope = np.abs(2 * prof[0] * slopes[0]).max()
pin = 0.5 * K * f0 * cell**2 * film * pin_slope / ell
inertia = mass_u * const.atomic_mass * cell**3 / (born * const.e)**2
lorentz = B * cell**3 / (born * const.e) / Gamma
depolarizing = P0 / (const.epsilon_0 * eps_b)

print(f"Reduced model: A = {A:g}, K = {K:g}, C = {C:g}, grid {n} x {n}, box {box:g} ell")
print(f"Skyrmion number Q = {Q:.4f}")
print(f"Smallest and largest |p| = {length.min():.3f}, {length.max():.3f}")
print(f"Friction D_xx, D_yy = {D[0,0]:.4f}, {D[1,1]:.4f}; D_xy = {D[0,1]:.1e} (reduced)")
print(f"Friction D from radial formula = {D_radial:.4f} (reduced)")
print(f"Gyroscopic integral N = {N:.4f}; 4 pi Q = {4*np.pi*Q:.4f} (reduced)")
print(f"Boundary integral of z.(dxp x dyp) = {boundary:.1e} (reduced)")
print(f"Integral S of (1 - pz) = {S:.4f} (reduced)")
print(f"Wave force: size {np.linalg.norm(F):.4e} (reduced), "
      f"direction {np.degrees(np.arctan2(F[1], F[0])):.2f} deg from x")
print(f"Scalar friction: speed measured {np.linalg.norm(v_relax):.4e}, "
      f"predicted {np.linalg.norm(v_pred):.4e} (reduced)")
print(f"Scalar friction: measured deflection {a_relax:.4f} deg")
print(f"With g p x dp/dt, g = {g:g}: deflection measured {a_gyro:.2f}, "
      f"predicted {a_gyro_pred:.2f} deg")
print(f"With g p x dp/dt: speed measured {np.linalg.norm(v_gyro):.4e}, "
      f"predicted {np.linalg.norm(v_gyro_pred):.4e} (reduced)")
print(f"With constant b z x dp/dt, b = {b:g}: measured deflection {a_const:.4f} deg")
print(f"Elliptic case, x stiffness {kappa_x:g}: D_xx, D_yy = "
      f"{D_oval[0,0]:.4f}, {D_oval[1,1]:.4f} (reduced)")
print(f"Elliptic case: deflection measured {a_oval:.3f}, predicted {a_oval_pred:.3f} deg")
print("--- worked example ---")
print(f"Polarization P0 = {P0*100:.0f} uC/cm2")
print(f"Length unit ell = {ell*1e9:.1f} nm; film thickness = {film*1e9:.1f} nm")
print(f"Gradient coefficient kappa = {kappa:.1e} J m3/C2")
print(f"Friction coefficient Gamma = {Gamma:.1e} ohm m")
print(f"Temperature = {T:.0f} K")
print(f"Energy-density unit f0 = {f0/1e6:.2f} MJ/m3")
print(f"Field unit f0/P0 = {field_unit/1e8:.4f} MV/cm")
print(f"Longitudinal relative susceptibility of model = {eps_r:.0f}")
print(f"Skyrmion diameter (pz = 0) = {2*r0*ell*1e9:.2f} nm")
print(f"Field gradient = {grad_E/1e14:.2f} (MV/cm)/um; path = {path*1e9:.0f} nm")
print(f"Force = {force*1e12:.3f} pN")
print(f"Drag coefficient = {drag:.3e} N s/m")
print(f"Drift speed = {speed:.4f} m/s = {speed:.4f} nm/ns")
print(f"Transit time = {transit*1e9:.1f} ns")
print("--- neglected effects ---")
print(f"Field at path ends = +/-{end_field/1e8:.4f} MV/cm; "
      f"fraction of rough breakdown {breakdown/1e8:.0f} MV/cm = {end_field/breakdown:.1e}")
print(f"Diameter at start and end of path = {2*r_start*ell*1e9:.2f}, {2*r_end*ell*1e9:.2f} nm")
print(f"Thermal sideways rms = {wander*1e9:.2f} nm; "
      f"as angle {np.degrees(np.arctan(wander/path)):.1f} deg")
print(f"Defect column {cell*1e9:.1f} nm wide, anisotropy removed: "
      f"largest force/drive = {pin/force:.2f}")
print(f"Hypothetical depolarizing field if unscreened polarization kept its full size (it would vanish), background permittivity {eps_b:.0f} = "
      f"{depolarizing/1e8:.1f} MV/cm")
print(f"Ionic inertia time (mass {mass_u:.0f} u, charge {born:.0f} e) = "
      f"{inertia/Gamma*1e15:.2f} fs")
print(f"Magnetic-field term / friction at {B:.0f} T = {lorentz:.1e}")
print("all tests passed")
```

Printed output:

```
Reduced model: A = 30, K = 1, C = 0.55, grid 48 x 48, box 16 ell
Skyrmion number Q = -1.0000
Smallest and largest |p| = 0.979, 1.010
Friction D_xx, D_yy = 17.6308, 17.6308; D_xy = 1.1e-15 (reduced)
Friction D from radial formula = 17.6316 (reduced)
Gyroscopic integral N = -12.1460; 4 pi Q = -12.5664 (reduced)
Boundary integral of z.(dxp x dyp) = -1.7e-16 (reduced)
Integral S of (1 - pz) = 29.7624 (reduced)
Wave force: size 1.2877e-02 (reduced), direction -153.43 deg from x
Scalar friction: speed measured 7.3034e-04, predicted 7.3040e-04 (reduced)
Scalar friction: measured deflection 0.0000 deg
With g p x dp/dt, g = 1: deflection measured 34.56, predicted 34.56 deg
With g p x dp/dt: speed measured 6.0146e-04, predicted 6.0148e-04 (reduced)
With constant b z x dp/dt, b = 1: measured deflection 0.0000 deg
Elliptic case, x stiffness 1.2: D_xx, D_yy = 14.2003, 18.5356 (reduced)
Elliptic case: deflection measured -5.605, predicted -5.605 deg
--- worked example ---
Polarization P0 = 60 uC/cm2
Length unit ell = 2.5 nm; film thickness = 5.0 nm
Gradient coefficient kappa = 2.0e-10 J m3/C2
Friction coefficient Gamma = 1.0e-03 ohm m
Temperature = 300 K
Energy-density unit f0 = 11.52 MJ/m3
Field unit f0/P0 = 0.1920 MV/cm
Longitudinal relative susceptibility of model = 59
Skyrmion diameter (pz = 0) = 10.12 nm
Field gradient = 0.10 (MV/cm)/um; path = 20 nm
Force = 5.580 pN
Drag coefficient = 3.174e-11 N s/m
Drift speed = 0.1758 m/s = 0.1758 nm/ns
Transit time = 113.7 ns
--- neglected effects ---
Field at path ends = +/-0.0010 MV/cm; fraction of rough breakdown 1 MV/cm = 1.0e-03
Diameter at start and end of path = 9.57, 10.77 nm
Thermal sideways rms = 5.45 nm; as angle 15.2 deg
Defect column 0.4 nm wide, anisotropy removed: largest force/drive = 0.29
Hypothetical depolarizing field if unscreened polarization kept its full size (it would vanish), background permittivity 10 = 67.8 MV/cm
Ionic inertia time (mass 25 u, charge 6 e) = 2.88 fs
Magnetic-field term / friction at 10 T = 6.7e-07
all tests passed
```
